# Thermal-polarization limit on spin-dependent recombination in silicon

## Problem

Illuminated silicon at 300 K sits in a field $B=0.35$ T. Conduction electrons recombine through paramagnetic centres: a singly occupied centre captures an electron, then a hole. Electron capture requires the two spins to form a singlet. A microwave field tuned to one of the spin resonances changes the photoconductivity.

Take the $g$ factors as roughly 1.999 for the electron and 2.005 for the centre.

1. If the spins meet at random and have their thermal polarizations, by what fraction does saturating one resonance change the electron capture coefficient?
2. Can partial triplet capture, pulsed inversion or slow spin relaxation make the change larger?
3. How large is the change in carrier density at fixed illumination?
4. Suppose that a signal of relative size $10^{-4}$ is observed. What would this mechanism need to reach that size, and which assumption can be dropped to explain it otherwise?

## Solution

### Thermal polarization

An electron spin has two Zeeman levels, at $\mp g\mu_BB/2$. Let $+$ label the lower level and $-$ the upper one, and define the polarization as the difference of their probabilities. With $x=g\mu_BB/(2k_BT)$, the Boltzmann weights are $e^{x}$ and $e^{-x}$, so

$$P=\frac{e^{x}-e^{-x}}{e^{x}+e^{-x}}=\tanh x .$$

The electron Zeeman energy is 40.50 µeV and $k_BT$ is 25.85 meV. Hence

$$P_e\simeq x_e=\frac{40.50\times10^{-6}}{2\times25.85\times10^{-3}}=7.83\times10^{-4}.$$

The slightly larger $g$ factor of the centre gives $P_c=7.86\times10^{-4}$.

### Singlet weight and the effect of saturation

Random encounters mean that the joint spin state is a product of the two thermal states. The probabilities of the individual levels are $(1\pm P_e)/2$ and $(1\pm P_c)/2$. The spins are antiparallel with probability

$$\frac{(1+P_e)(1-P_c)+(1-P_e)(1+P_c)}{4}=\frac{1-P_eP_c}{2},$$

because the terms linear in $P_e$ and $P_c$ cancel. A parallel pair has no singlet part. An antiparallel product state is half singlet and half triplet, so the singlet weight is

$$p_S=\frac{1-P_eP_c}{4}.$$

Saturation equalizes the two level populations of the driven spin. Its polarization becomes zero, and $p_S$ rises to $1/4$ whichever spin is driven. For singlet capture, the fractional change of the capture coefficient, relative to its value off resonance, is

$$\delta=\frac{1/4}{(1-P_eP_c)/4}-1=\frac{P_eP_c}{1-P_eP_c}\simeq P_eP_c .$$

Numerically,

$$\delta=(7.83\times10^{-4})(7.86\times10^{-4})=6.15\times10^{-7}=0.615\ \text{ppm}.$$

The smallness comes from needing two polarizations. One polarized spin meeting an unpolarized one still finds a singlet a quarter of the time.

### Partial triplet capture

Let singlet and triplet pairs be captured at rates $r_S$ and $r_T$, and write $q=P_eP_c$. The mean rate is $r_Sp_S+r_T(1-p_S)$. Off resonance this equals

$$R_0=\frac{r_S+3r_T-(r_S-r_T)q}{4},$$

and at saturation, where $q$ is replaced by zero, it equals $R_1=(r_S+3r_T)/4$. Therefore

$$\frac{R_1}{R_0}-1=\frac{(r_S-r_T)q}{r_S+3r_T-(r_S-r_T)q}.$$

For $r_T<r_S$, put $t=r_T/r_S$ and divide numerator and denominator by $r_S(1-t)$:

$$\frac{R_1}{R_0}-1=\frac{q}{(1+3t)/(1-t)-q}.$$

The fraction $(1+3t)/(1-t)$ grows from 1 as $t$ grows from 0, so the change is largest for pure singlet capture. For $r_T>r_S$ the change is negative, and its magnitude is

$$\frac{(r_T-r_S)q}{r_S+3r_T+(r_T-r_S)q}\le\frac q3 .$$

Triplet capture thus lowers the magnitude of the effect at given polarizations.

### Inversion and simultaneous driving

A pulse that inverts one spin changes $P_e$ to $-P_e$. The singlet weight becomes $(1+P_eP_c)/4$, and

$$\frac{1+P_eP_c}{1-P_eP_c}-1=\frac{2P_eP_c}{1-P_eP_c}=1.231\ \text{ppm}.$$

This is the limit for an ideal, selective pulse. A pulse on the centres can come close to it. Free electrons with $T_{1e}=10$ ns would need a pulse so short that, with the two resonances only 1.05 mT apart, it also turns the centres. With $T_2=T_1$ for both spins and the capture rates of the example below, the change during such a pulse reaches at most about 0.8 ppm. After a strong pulse that inverts both spins, the electrons recover within tens of nanoseconds while the centres stay inverted, and the change rises to about 1.1 ppm; this is again an inversion of the centres. The inverted state lasts until the spin relaxes or, for a centre, until capture and refilling replace its spin, whichever comes first. At this field and temperature the change therefore stays below 1 ppm for saturation of one spin, but not for every microwave sequence.

Driving both spins at once also needs separate treatment. If the polarizations are vectors, the singlet weight is $(1-\mathbf P_e\cdot\mathbf P_c)/4$, because the singlet projector is $1/4-\mathbf S_e\cdot\mathbf S_c/\hbar^2$. Transverse components can then contribute. If neither vector is longer than its thermal value, the scalar product cannot fall below $-P_eP_c$, so the inversion value is an upper bound on the change. The value 0.615 ppm belongs to the case of one saturated spin.

### Can capture build up polarization?

Capture removes antiparallel partners preferentially. One might expect the survivors to become more polarized than in thermal equilibrium, especially if relaxation is slow. The spin balance settles this for singlet capture, unpolarized generation of electrons, and hole capture that leaves the centre with a random spin. Correlations and transverse polarization are neglected.

Let $n_\pm$ be the electron densities in the two levels and $N_\pm$ those of singly occupied centres, with totals $n$ and $N_1$. Let $c_n$ be the capture coefficient for unpolarized spins. Its mean singlet weight is $1/4$, whereas an antiparallel pair has weight $1/2$. Antiparallel pairs are therefore captured with coefficient $2c_n$. The electron spin difference obeys

$$\frac{d(n_+-n_-)}{dt}=-2c_n(n_+N_--n_-N_+)-\frac{n(P_e-P_{e0})}{T_{1e}},$$

where $P_{e0}$ is the thermal value. Inserting $n_\pm=n(1\pm P_e)/2$ and $N_\pm=N_1(1\pm P_c)/2$ gives

$$n_+N_--n_-N_+=\frac{nN_1}{4}\left[(1+P_e)(1-P_c)-(1-P_e)(1+P_c)\right]=\frac{nN_1}{2}(P_e-P_c).$$

In the steady state, division by $n$ yields the first relation below. For the centres the capture term has the opposite sign, and division by $N_1$ yields the second:

$$w_e(P_e-P_c)=\frac{P_{e0}-P_e}{T_{1e}},\qquad w_c(P_c-P_e)=\frac{P_{c0}-P_c}{T_{1c}},$$

with $w_e=c_nN_1$ and $w_c=c_nn$. Solving each relation for its own polarization,

$$P_e=\frac{w_eP_c+P_{e0}/T_{1e}}{w_e+1/T_{1e}},\qquad P_c=\frac{w_cP_e+P_{c0}/T_{1c}}{w_c+1/T_{1c}}.$$

Each polarization is a weighted average of the other one and its own thermal value. To see where both lie, write the two relations as $P_e=P_{e0}-w_eT_{1e}D$ and $P_c=P_{c0}+w_cT_{1c}D$, with $D=P_e-P_c$. Subtraction gives

$$D=\frac{P_{e0}-P_{c0}}{1+w_eT_{1e}+w_cT_{1c}}.$$

The shifts $w_eT_{1e}D$ and $w_cT_{1c}D$, together with $D$ itself, add up to $P_{e0}-P_{c0}$. Both polarizations therefore stay between the two thermal values. Capture pulls the polarizations together; it does not amplify them. Slow but finite relaxation does not lift the limit: the product $P_eP_c$ cannot exceed the square of the larger thermal polarization, $(7.86\times10^{-4})^2$, or about 0.62 ppm.

### Response at fixed illumination

In a steady state the total recombination rate equals the generation rate $G$. A larger capture coefficient cannot change that rate; it lowers the carrier densities.

Let $f$ be the density of centres that have captured an electron and await a hole, and $N_t=N_1+f$ the total. Suppose that singly occupied centres are neutral and filled ones negative, and that dopants and dark carriers are negligible. With hole density $p$ and hole capture coefficient $c_p$,

$$cnN_1=G,\qquad c_ppf=G,\qquad p=n+f,$$

where $c=c_n(1-P_eP_c)$. Now let $c$ change by the small fraction $\delta$ with $G$, $N_t$ and $c_p$ fixed. Since $\Delta N_1=-\Delta f$, the first equation gives

$$\delta+\frac{\Delta n}{n}-\frac{\Delta f}{N_1}=0 .$$

The second requires $(n+f)f$ to stay constant:

$$f\,\Delta n+(n+2f)\Delta f=0\quad\Rightarrow\quad\Delta f=-\frac{f}{n+2f}\Delta n .$$

Substituting this into the first equation,

$$\frac{\Delta n}{n}=-\frac{\delta}{1+\dfrac{nf}{(n+2f)N_1}} .$$

For holes, $\Delta p=\Delta n+\Delta f=\Delta n\,(n+f)/(n+2f)$. Dividing by $p=n+f$ gives

$$\frac{\Delta p}{p}=\frac{\Delta n}{n+2f}=\frac{n}{n+2f}\,\frac{\Delta n}{n}.$$

Both densities change by a smaller fraction than $c$. With fixed mobilities, the fractional conductivity change lies between the two, because conductivity is a weighted sum of $n$ and $p$.

Take these rough parameters: $N_t=10^{13}$ cm$^{-3}$, $c_n=c_p=10^{-8}$ cm³/s, $G=10^{19}$ cm$^{-3}$ s$^{-1}$, $T_{1e}=10$ ns and $T_{1c}=10$ µs. The steady state has $n=1.976\times10^{14}$, $p=2.025\times10^{14}$, $N_1=5.06\times10^{12}$ and $f=4.94\times10^{12}$, all in cm$^{-3}$.

The spin balance has $w_eT_{1e}=5.06\times10^{-4}$ and $w_cT_{1c}=19.8$. Electrons relax long before capture, but a centre usually captures an electron before its own spin relaxes. Its polarization consequently follows that of the electrons, and both are $7.83\times10^{-4}$ to three digits. The change of $c$ is then $(7.83\times10^{-4})^2$, or 0.61 ppm.

In units of $10^{13}$ cm$^{-3}$, the density correction is

$$\frac{nf}{(n+2f)N_1}=\frac{19.76\times0.494}{20.75\times0.506}=0.93 .$$

The sensitivity is $1/1.93=0.518$, so complete saturation of the electron spin gives $\Delta n/n=-0.318$ ppm. The factor $n/(n+2f)=0.952$ gives $\Delta p/p=-0.303$ ppm. The photoconductivity falls by about 0.3 ppm, roughly half the change of the capture coefficient. The other half is lost because hole capture also limits the recombination cycle. The factor depends on the ratio of the coefficients: at the same $c_n$, $N_t$ and $G$, the sensitivity is 0.09 for $c_p=0.1\,c_n$ and 0.91 for $c_p=10\,c_n$. A negative centre attracts holes, so $c_p>c_n$ is plausible in real samples.

### What would reach $10^{-4}$?

The assumed signal size exceeds $\delta$ by a factor 163. For $x\ll1$, $\delta\propto(B/T)^2$, so $B/T$ must grow by $\sqrt{163}=12.8$. At 300 K this requires 4.46 T. At 0.35 T it requires 23.5 K. These values refer to the capture coefficient; a reduced density response would demand a still higher field or a still lower temperature. The low-temperature value is a statement about polarization alone, since capture and relaxation also change on cooling.

The alternative is to drop the assumption of uncorrelated spins. Suppose that an electron and a centre form a weakly coupled pair that stays together until it recombines or dissociates. Let a singlet recombine at rate $r$ and let every pair dissociate at rate $d$. Pairs form with random spins, and spin relaxation is slower than both processes.

Assume also that the two Larmor frequencies differ by much more than both $r$ and $d$. The pair states are then parallel or antiparallel product states. Parallel pairs, half of the total, only dissociate. Antiparallel pairs are half singlet and recombine at rate $r/2$. The fraction of pairs that recombine is

$$Y_0=\frac12\,\frac{r/2}{r/2+d}=\frac{r}{2(r+2d)} .$$

On resonance, one spin is turned over much faster than $r$ and $d$, while the drive remains weak compared with the Larmor difference. Every pair then spends half its time antiparallel. Its average singlet weight is $1/4$, and

$$Y_1=\frac{r/4}{r/4+d}=\frac{r}{r+4d}.$$

The relative change is

$$\frac{Y_1}{Y_0}-1=\frac{2(r+2d)}{r+4d}-1=\frac{r}{r+4d}.$$

No thermal polarization appears. The drive gives pairs that were stuck in parallel states a route to recombination. In this model the field matters through the required separation of the Larmor frequencies, not through a factor $(B/T)^2$.

For $r=d$ the formulas give $Y_0=1/6$ and $Y_1=1/5$. A numerical steady state of the full pair density matrix, with Larmor difference $10^4r$ and drive $100r$ (both angular frequencies), gives 0.1667 and 0.2000. The change is 20%. If a fraction $\phi$ of all recombination passes through such pairs and the rest is insensitive to spin, the total change is $0.20\,\phi$. A change of $10^{-4}$ in recombination then needs $\phi=5\times10^{-4}$. If the pair route depends on the densities in the same way as ordinary capture, the density response of the example halves the effect, and a photoconductivity signal of $10^{-4}$ needs $\phi\simeq10^{-3}$. A small correlated share can outweigh the thermal effect of all the uncorrelated encounters.

The slow relaxation assumed here excludes the free electrons of the earlier example. Their $T_{1e}=10$ ns mixes parallel and antiparallel pairs even without a drive. For $r=d=10^6$ s$^{-1}$ and the actual Larmor difference of $1.85\times10^8$ s$^{-1}$, a centre relaxation time of 10 µs and $T_2=T_1$, the increase in yield then drops to at most about 0.04% (about 0.07% for $T_2=2T_1$), and to less for a weak drive. A drive much stronger than the Larmor difference suppresses singlet–triplet mixing and lowers the yield instead, by a few tenths of a percent. With a suitable drive it reaches about 19% if both spins have relaxation times of 100 µs, and about 16% if both have 10 µs. The pair electron must therefore relax far more slowly than a free one, as a localized electron can.

### Cases compared

Changes refer to the capture coefficient, except in the third row (electron density) and the last (recombination at a fixed rate of pair formation).

| Case | Change (ppm) |
|---|---:|
| One spin saturated, 0.35 T, 300 K | 0.615 |
| One spin inverted, same $B$ and $T$ | 1.231 |
| Electron density, example | −0.318 |
| One spin saturated, 4.46 T, 300 K | 100 |
| One spin saturated, 0.35 T, 23.5 K | 100 |
| Pairs with $r=d$, share $5\times10^{-4}$ | 100 |

### Comparison with a real sample

The example is a simplified model of lightly doped, illuminated silicon with dangling-bond-like centres. The dopant density must be well below $2\times10^{14}$ cm$^{-3}$ for the neutrality condition to hold; heavier doping needs a different density response. The model also neglects thermal re-emission of captured electrons. In the example at 300 K, its rate is below 1% of the hole-capture rate if the level lies at least about 0.45 eV below the conduction band. For a level only 0.30 eV deep, roughly where the upper level of the dangling bond at the Si/SiO$_2$ interface lies, the two rates are comparable and $n$ is higher by about 45 to 75%, depending on the degeneracy factor, while the sensitivity of $n$ stays near 0.5. A real dangling bond can, in addition, capture a hole first and then an electron. If all capture coefficients are equal and this second route is insensitive to spin, it lowers the sensitivity of $n$ from 0.52 to about 0.18. The centre density, capture coefficients and relaxation times are rough and vary strongly between samples. They affect the density response, but within the random-encounter model they do not raise the polarization limit. An assumption whose failure has a large consequence is that of uncorrelated spins: in the pair example, a share of only $5\times10^{-4}$ is enough to change recombination by 100 ppm. This shows that correlated pairs with slow spin relaxation are sufficient to explain such a signal, not that they cause it in a given sample.

Several neglected effects can be sized for the same numbers:

- **Band filling.** Let $N_c$ be the effective density of states of the conduction band. To second order in the fugacity $z\simeq n/N_c$, the two electron densities are proportional to $ze^{\pm x}-z^2e^{\pm2x}/2^{3/2}$. For small $x$ their normalized difference is $x(1-z/2^{3/2})$. With $N_c=2.82\times10^{19}$ cm$^{-3}$, the relative loss of $P_e$ is $2.5\times10^{-6}$, which is negligible.
- **Incomplete saturation.** For $T_2=T_1=10$ ns, the Bloch equations give half saturation of the electrons at a rotating field of 0.57 mT. The two resonances are only 1.05 mT apart, so a field that saturates the electrons almost completely also drives the centres. The product of the polarizations still tends to zero, and the limiting change stays at 0.61 ppm. At 0.10 mT, $P_e$ falls by only 3.0%. Through capture alone the centres follow to $(19.8\times0.970+1)/20.8=0.971$ of their former polarization; the off-resonant drive lowers this to 0.963 if their $T_2$ equals $T_{1c}$. The product falls by about 7%, so the capture change is only about 0.04 ppm, rising to about 0.06 ppm for a centre $T_2$ of 0.1 µs. The same field tuned to a narrow centre line nearly saturates it and gives about 0.60 ppm, or about 0.18 ppm if the line is inhomogeneously broadened to 0.7 mT peak to peak.
- **Hyperfine structure.** If nuclear spins split the centre resonance and the microwaves saturate only a fraction $\eta$ of the centres, only that fraction loses its polarization. With $P_e$ unchanged, the capture change is $\eta\delta$.
- **Heating.** If the mobility varies roughly as $T^{-2.4}$, a fractional change of size $\delta$ follows from a temperature rise of $\delta T/2.4=77$ µK.
- **Magnetoresistance.** For a rough mobility of 1400 cm²/Vs, its scale is $(\mu B)^2=(0.14\times0.35)^2=2.4\times10^{-3}$. A field step of 0.10 mT changes this by 1.37 ppm, more than the thermal-polarization signal. The actual coefficient depends on scattering and sample geometry.

The last two effects do not involve spin-dependent capture, and at the sizes given they change $\delta$ itself by less than 0.1% of its value. They show why a signal at this limit would be hard to isolate even with a sufficiently quiet current measurement. The numerical output lists the main values of the example.

## Calculated quantities

```
Field B = 0.35 T, temperature = 300 K
g factors (rough): electron 1.999, centre 2.005
Electron resonance frequency at B = 9.792 GHz
Field gap between the lines at fixed frequency = 1.05 mT
Electron Zeeman energy = 40.50 ueV
Thermal energy kT = 25.85 meV
Electron polarization P_e = 7.8327e-04
Centre polarization P_c = 7.8563e-04
Singlet weight off resonance = 0.249999846
Capture change at saturation delta = 6.154e-07
  the same = 0.615 ppm
Capture change for full inversion = 1.231 ppm
Observed signal, rough comparison size = 1e-04
Observed size / delta = 163
Field needed for observed size at 300 K = 4.46 T
Temperature needed at 0.35 T = 23.5 K
Centre density (rough) = 1.0e+13 cm^-3
Capture coefficients c_n, c_p (rough) = 1.0e-08, 1.0e-08 cm3/s
Generation rate = 1.0e+19 cm^-3 s^-1
Electron T1 (rough) = 10 ns
Centre T1 (rough) = 10 us
Electron density n = 1.976e+14 cm^-3
Hole density p = 2.025e+14 cm^-3
Singly occupied centres N_1 = 5.062e+12 cm^-3
Filled centres f = 4.938e+12 cm^-3
Capture rate per electron w_e = 5.062e+04 s^-1
Capture rate per centre w_c = 1.976e+06 s^-1
w_e*T1e = 5.06e-04, w_c*T1c = 19.76
Steady polarizations: electron 7.8327e-04, centre 7.8339e-04
Density sensitivity |dn/n|/delta = 0.518
Electron density change = -0.318 ppm
Hole density change = -0.303 ppm
Pair model, r/d = 1.0: yield off = 0.1667
Pair model: yield on resonance = 0.2000
Pair model: relative yield change = 0.200
Pair share of recombination for observed size = 5.0e-04
Band density of states N_c = 2.82e+19 cm^-3
Relative loss of P_e by degeneracy = 2.5e-06
Microwave field B1 = 0.10 mT
Electron saturation at this B1 = 0.030
B1 for half saturation of electrons = 0.57 mT
Mobility (rough) = 1400 cm2/Vs
Mobility temperature exponent (rough) = 2.4
Heating that changes mobility by delta = 77 uK
Magnetoresistance scale (mobility*B)^2 = 2.40e-03
Field modulation step = 0.10 mT
Its magnetoresistance background = 1.37 ppm
```
